# Rydberg-Klein-Rees inversion by Gauss-Jacobi quadrature, tested on a Morse curve: a numerical check

```python
"""Rydberg-Klein-Rees (RKR) inversion tested on a known Morse potential.

Result under test, with s = v + 1/2 and beta = hbar^2/(2 mu):
  f = sqrt(beta) * integral_0^s ds' / sqrt(G(s)-G(s'))
  g = 1/sqrt(beta) * integral_0^s B(s') ds' / sqrt(G(s)-G(s'))
  outer, inner turning point = sqrt(f^2 + f/g) +/- f
G: vibrational energy above the minimum (cm^-1); B: rotational constant
(cm^-1); beta in cm^-1 Angstrom^2; lengths in Angstrom.
The relation is exact for semiclassical G and B. Quantum B values differ
slightly from semiclassical ones, and the program measures the effect.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import roots_jacobi, roots_legendre

DEPTH = 40000.0      # well depth, cm^-1
RANGE = 2.0          # Morse exponent a, 1/Angstrom
R_EQ = 2.0           # equilibrium distance, Angstrom
MASS = 1.0           # reduced mass, u
V_TOP = 14           # highest level used as data


def beta_of(mass_u):
    joule_m2 = const.hbar**2 / (2 * mass_u * const.atomic_mass)
    return joule_m2 / (const.h * const.c * 100) * 1e20


def morse(r):
    return DEPTH * (1 - np.exp(-RANGE * (r - R_EQ)))**2


def morse_levels(s, beta):
    return 2 * RANGE * np.sqrt(beta * DEPTH) * s - RANGE**2 * beta * s**2


def morse_turning_points(energy):
    q = np.sqrt(energy / DEPTH)
    return R_EQ - np.log(1 + q) / RANGE, R_EQ - np.log(1 - q) / RANGE


def orbit_B(s, beta, points=400):
    """beta times the time average of 1/r^2 over the classical Morse orbit."""
    s = np.atleast_1d(np.asarray(s, dtype=float))
    q = np.sqrt(morse_levels(s, beta) / DEPTH)[:, None]
    theta = (np.arange(points) + 0.5) * np.pi / points
    y = 1 + q * np.cos(theta)          # y = exp(-a(r-r_eq)); dt ~ dtheta/y
    r = R_EQ - np.log(y) / RANGE
    return beta * np.sum(1 / (y * r**2), axis=1) / np.sum(1 / y, axis=1)


def rkr(s, G, B, beta, nodes=32):
    """Return f, g, inner and outer turning point by Gauss-Jacobi."""
    x, w = roots_jacobi(nodes, -0.5, 0.0)
    sp = s * (1 + x) / 2
    slope = (G(s) - G(sp)) / (s - sp)
    terms = np.sqrt(s / 2) * w / np.sqrt(slope)
    f = np.sqrt(beta) * np.sum(terms)
    g = np.sum(terms * B(sp)) / np.sqrt(beta)
    centre = np.sqrt(f**2 + f / g)
    return f, g, centre - f, centre + f


def radial_states(beta, rotation=0.0, points=400):
    """Levels and B_v from a sinc-grid Hamiltonian; rotation = J(J+1)."""
    r = np.linspace(1.1, 5.5, points)
    h = r[1] - r[0]
    i = np.arange(points)
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    kinetic = beta / h**2 * np.where(d == 0, np.pi**2 / 3,
                                     2 * sign / safe**2)
    H = kinetic + np.diag(morse(r) + beta * rotation / r**2)
    energy, vec = eigh(H)
    return energy, beta * np.sum(vec**2 / r[:, None]**2, axis=0)


def wkb_action(energy, kappa, beta, points=600):
    """Semiclassical s for Morse + kappa/r^2, turning points by search."""
    def excess(r):
        return energy - morse(r) - kappa / r**2
    left = brentq(excess, 0.5 * R_EQ, R_EQ, xtol=1e-14)
    right = brentq(excess, R_EQ, 12.0, xtol=1e-14)
    theta = (np.arange(points) + 0.5) * np.pi / points
    r = (left + right) / 2 + (right - left) / 2 * np.cos(theta)
    root = np.sqrt(np.maximum(excess(r), 0.0))
    integral = np.sum(root * np.sin(theta)) * np.pi / points
    return integral * (right - left) / 2 / (np.pi * np.sqrt(beta))


beta = beta_of(MASS)
v = np.arange(V_TOP + 1)
s_data = v + 0.5


def G_morse(s):
    return morse_levels(s, beta)


def B_orbit(s):
    return orbit_B(s, beta)


# Semiclassical G, and B as the energy derivative with respect to J(J+1).
for s in (0.5, 5.5, 10.5):
    e0 = G_morse(s)
    assert abs(wkb_action(e0, 0.0, beta) - s) < 1e-8
    shifted = [brentq(lambda e: wkb_action(e, j * beta, beta) - s,
                      e0 - 50, e0 + 50, xtol=1e-10) for j in (1, -1)]
    B_derivative = (shifted[0] - shifted[1]) / 2
    assert abs(B_derivative / B_orbit(s)[0] - 1) < 1e-6

# Inversion of semiclassical input must return the Morse curve.
exact = np.array([morse_turning_points(G_morse(s)) for s in s_data])
from_orbit = np.array([rkr(s, G_morse, B_orbit, beta)[2:] for s in s_data])
error_orbit = np.max(np.abs(from_orbit - exact))
assert error_orbit < 1e-9

# A second potential, Kratzer: U = DEPTH*(1 - R_EQ/r)^2, G not quadratic.
reach = np.sqrt(DEPTH) * R_EQ


def G_kratzer(s):
    return DEPTH - (DEPTH * R_EQ / (np.sqrt(beta) * s + reach))**2


def B_kratzer(s):
    return beta * DEPTH**1.5 * R_EQ / (np.sqrt(beta) * s + reach)**3


error_kratzer = 0.0
for s in s_data:
    q = np.sqrt(G_kratzer(s) / DEPTH)
    inner, outer = rkr(s, G_kratzer, B_kratzer, beta)[2:]
    error_kratzer = max(error_kratzer, abs(inner - R_EQ / (1 + q)),
                        abs(outer - R_EQ / (1 - q)))
assert error_kratzer < 1e-9

# Quadrature convergence for f, against half the known Morse width.
s_conv = 10.5
inner, outer = morse_turning_points(G_morse(s_conv))
f_known = (outer - inner) / 2
convergence = []
for n in (2, 4, 8, 16):
    f_jacobi = rkr(s_conv, G_morse, B_orbit, beta, n)[0]
    x, w = roots_legendre(n)
    sp = s_conv * (1 + x) / 2
    f_legendre = np.sqrt(beta) * s_conv / 2 * np.sum(
        w / np.sqrt(G_morse(s_conv) - G_morse(sp)))
    convergence.append((n, abs(f_jacobi - f_known),
                        abs(f_legendre - f_known)))
assert convergence[2][1] < 1e-11
assert 1.8 < convergence[2][2] / convergence[3][2] < 2.1

# Quantum levels and rotational constants.
energy, B_all = radial_states(beta)
E_q, B_q = energy[:V_TOP + 1], B_all[:V_TOP + 1]
level_error = np.max(np.abs(E_q - G_morse(s_data)))
assert level_error < 1e-6
E_plus = radial_states(beta, 1.0)[0][:11]
E_minus = radial_states(beta, -1.0)[0][:11]
assert np.max(np.abs((E_plus - E_minus) / (2 * B_q[:11]) - 1)) < 1e-6

# Treat the quantum values as spectroscopic data and invert them.
G_fit = Polynomial.fit(s_data, E_q - E_q[0], 2)
B_fit = Polynomial.fit(s_data, B_q, 9)
B_fit_orbit = Polynomial.fit(s_data, B_orbit(s_data), 9)
zero_point = -G_fit(0.0)
assert abs(zero_point - E_q[0]) < 1e-5
from_data = np.array([rkr(s, G_fit, B_fit, beta)[2:] for s in s_data])
from_fit = np.array([rkr(s, G_fit, B_fit_orbit, beta)[2:] for s in s_data])
shift = from_data - exact
error_data = np.max(np.abs(shift))
error_fit = np.max(np.abs(from_fit - exact))
width_error = np.max(np.abs(shift[:, 1] - shift[:, 0]))
assert error_data < 1e-3
assert error_fit < 0.3 * error_data    # fitting is not the main error
assert width_error < 1e-7              # both turning points move together
energy_error = morse(from_data) - G_morse(s_data)[:, None]

# Same classical orbits at nine times the mass: v becomes 3v+1.
beta_heavy = beta_of(9 * MASS)
v_light = np.arange(9)
v_heavy = 3 * v_light + 1
E_heavy, B_heavy = radial_states(beta_heavy)
assert np.max(np.abs(E_heavy[v_heavy] - E_q[v_light])) < 1e-6
dev_light = B_q[v_light] / B_orbit(v_light + 0.5) - 1
dev_heavy = B_heavy[v_heavy] / orbit_B(v_heavy + 0.5, beta_heavy) - 1
mass_ratio = dev_light @ dev_heavy / (dev_heavy @ dev_heavy)
assert np.max(np.abs(dev_light / 9 - dev_heavy)) < (
    0.05 * np.max(np.abs(dev_light / 9)))

print(f"well depth = {DEPTH:.0f} cm^-1, a = {RANGE:.1f} 1/Angstrom")
print(f"r_eq = {R_EQ:.1f} Angstrom, reduced mass = {MASS:.1f} u")
print(f"beta = {beta:.6f} cm^-1 Angstrom^2")
print(f"omega_e = {2 * RANGE * np.sqrt(beta * DEPTH):.4f} cm^-1")
print(f"omega_e x_e = {RANGE**2 * beta:.4f} cm^-1")
print(f"B at the minimum = {beta / R_EQ**2:.6f} cm^-1")
print("Four-node calculation, v=5, semiclassical B")
s = 5.5
print(f"G(5) = {G_morse(s):.4f} cm^-1")
print("x, weight, s', D (cm^-1), B (cm^-1)")
x, w = roots_jacobi(4, -0.5, 0.0)
for xi, wi in zip(x, w):
    sp = s * (1 + xi) / 2
    slope = (G_morse(s) - G_morse(sp)) / (s - sp)
    print(f"{xi:.6f} {wi:.6f} {sp:.6f} {slope:.4f} {B_orbit(sp)[0]:.6f}")
f, g, inner, outer = rkr(s, G_morse, B_orbit, beta, 4)
print(f"f = {f:.8f} Angstrom, g = {g:.8f} 1/Angstrom")
print(f"f/g = {f / g:.8f} Angstrom^2")
print(f"RKR inner, outer = {inner:.8f}, {outer:.8f} Angstrom")
print(f"Morse inner, outer = {exact[5, 0]:.8f}, {exact[5, 1]:.8f} Angstrom")
print(f"Error in f at v=10 (Angstrom); known f = {f_known:.8f}")
print("nodes, Gauss-Jacobi, Gauss-Legendre")
for n, e_jacobi, e_legendre in convergence:
    print(f"{n} {e_jacobi:.1e} {e_legendre:.2e}")
print(f"max error, semiclassical input: {error_orbit:.1e} Angstrom")
print(f"max error, Kratzer test: {error_kratzer:.1e} Angstrom")
print("Inversion of quantum data, v=0..14")
print(f"max level error of diagonalization: {level_error:.1e} cm^-1")
print(f"zero-point energy from fit: {zero_point:.4f} cm^-1")
print(f"r_eq from fit: {np.sqrt(beta / B_fit(0.0)):.7f} Angstrom")
print("v, G (cm^-1), quantum B, semiclassical B (cm^-1)")
for k in (0, 5, 10, 14):
    print(f"{k} {E_q[k]:.4f} {B_q[k]:.7f} {B_orbit(k + 0.5)[0]:.7f}")
print("v, RKR inner, outer (Angstrom), common shift (1e-6 Angstrom)")
for k in (0, 5, 10, 14):
    print(f"{k} {from_data[k, 0]:.7f} {from_data[k, 1]:.7f} "
          f"{1e6 * np.mean(shift[k]):.3f}")
print(f"max turning-point error: {error_data:.2e} Angstrom")
print(f"max error with semiclassical B fit: {error_fit:.1e} Angstrom")
print(f"max width error: {width_error:.1e} Angstrom")
print(f"max energy error, inner wall: "
      f"{np.max(np.abs(energy_error[:, 0])):.3f} cm^-1")
print(f"max energy error, outer wall: "
      f"{np.max(np.abs(energy_error[:, 1])):.3f} cm^-1")
print(f"B deviation ratio, mass 1 u to 9 u: {mass_ratio:.3f}")
print("all tests passed")
```

It prints:

```
well depth = 40000 cm^-1, a = 2.0 1/Angstrom
r_eq = 2.0 Angstrom, reduced mass = 1.0 u
beta = 16.857629 cm^-1 Angstrom^2
omega_e = 3284.6435 cm^-1
omega_e x_e = 67.4305 cm^-1
B at the minimum = 4.214407 cm^-1
Four-node calculation, v=5, semiclassical B
G(5) = 16025.7659 cm^-1
x, weight, s', D (cm^-1), B (cm^-1)
-0.844313 0.286318 0.428139 2884.9060 4.172599
-0.269355 0.628989 2.009274 2778.2892 4.015737
0.447631 0.887296 3.980986 2645.3357 3.814170
0.932703 1.025825 5.314935 2555.3868 3.673585
f = 0.37317350 Angstrom, g = 0.08502436 1/Angstrom
f/g = 4.38901890 Angstrom^2
RKR inner, outer = 1.75480144, 2.50114845 Angstrom
Morse inner, outer = 1.75480144, 2.50114845 Angstrom
Error in f at v=10 (Angstrom); known f = 0.58211440
nodes, Gauss-Jacobi, Gauss-Legendre
2 1.0e-05 1.08e-01
4 3.1e-10 5.97e-02
8 1.6e-15 3.15e-02
16 6.1e-15 1.62e-02
max error, semiclassical input: 1.5e-14 Angstrom
max error, Kratzer test: 2.2e-13 Angstrom
Inversion of quantum data, v=0..14
max level error of diagonalization: 1.5e-10 cm^-1
zero-point energy from fit: 1625.4641 cm^-1
r_eq from fit: 2.0000085 Angstrom
v, G (cm^-1), quantum B, semiclassical B (cm^-1)
0 1625.4641 4.1655186 4.1655553
5 16025.7659 3.6537399 3.6537879
10 27054.5419 3.0861449 3.0862130
14 33450.0641 2.5698452 2.5699468
v, RKR inner, outer (Angstrom), common shift (1e-6 Angstrom)
0 1.9081879 2.1125722 8.719
5 1.7548131 2.5011601 11.689
10 1.6999362 2.8641650 16.988
14 1.6753057 3.2294576 25.588
max turning-point error: 2.56e-05 Angstrom
max error with semiclassical B fit: 1.1e-08 Angstrom
max width error: 2.3e-14 Angstrom
max energy error, inner wall: 7.167 cm^-1
max energy error, outer wall: 0.435 cm^-1
B deviation ratio, mass 1 u to 9 u: 8.999
all tests passed
```
